\section*{What ramp slope keeps ions monoenergetic on an insulating plate?}

I have a quartz photomask plate on a biased electrode in a CF$_4$ plasma. Positive ions charge the quartz surface, so a flat negative bias does not hold the ion energy. I want to let the electrode voltage fall linearly instead. Which slope keeps the ion energy fixed, and how wide does the energy distribution become if the slope is wrong? I would like the smallest model that gives the answer in closed form, with numbers.

\subsection*{Answer}

Let $C_1$ be the series capacitance between electrode and quartz surface, $C_s$ the sheath capacitance, $I$ the ion current and $S$ the magnitude of the falling slope. The surface potential stays fixed if and only if $S=I/C_1$. For any other slope, the ion energies reached during a time $t$ span
\begin{equation}
\Delta E=\frac{e\,|I-C_1S|\,t}{C_1+C_s}.
\end{equation}

\subsubsection*{The smallest model: one node, two capacitors}

The quartz surface is a single circuit node at potential $V_s$. One capacitor, $C_1$, joins it to the electrode at $V_e(t)=V_e(0)-St$. The other, $C_s$, joins it to the plasma at $V_p$. The premises are:
\begin{itemize}
\item $V_p$, $I$, $C_1$ and $C_s$ are constant during the ramp, and the quartz does not conduct.
\item No electrons reach the surface during the ramp, so $I>0$ is the whole conduction current onto it.
\item Ions are singly charged, start at rest at potential $V_p$, do not collide in the sheath, and arrive with energy $eu(t)$, where $u=V_p-V_s>0$ is the sheath drop at arrival.
\end{itemize}

The free charge on the surface is
\begin{equation}
Q=C_1(V_s-V_e)+C_s(V_s-V_p).
\end{equation}
Ions supply it at the rate $dQ/dt=I$. With $dV_e/dt=-S$ and $dV_p/dt=0$ this becomes
\begin{equation}
(C_1+C_s)\frac{dV_s}{dt}=I-C_1S ,
\end{equation}
and its solution is
\begin{equation}
V_s(t)=V_s(0)+\frac{I-C_1S}{C_1+C_s}\,t .
\end{equation}
Since $C_1+C_s>0$, the surface is at rest exactly when $S=I/C_1$. Otherwise $V_s$ moves linearly, and the difference between the largest and smallest value of $eu$ is the $\Delta E$ stated above.

The sign of the error matters for the direction of the drift. A ramp that is too slow lets the surface charge up, and the ion energy falls. A ramp that is too fast pulls the surface down, and the ion energy rises.

Because ions arrive at a constant rate while $u$ changes linearly, their energies fill the window uniformly. The standard deviation is therefore $\Delta E/\sqrt{12}$.

\subsubsection*{Comparison with a general sheath}

Now drop the premise that $C_s$ is constant. Let the sheath field end on a charge $-q(u)$ at the surface, where $q$ is any smooth increasing function. Then $Q=C_1(V_s-V_e)-q(u)$, and charge balance gives
\begin{equation}
-\left[C_1+q'(u)\right]\frac{du}{dt}=I-C_1S .
\end{equation}
The bracket is positive, so the matching condition is again $S=I/C_1$. The sheath law does not enter it.

Integrating from the initial drop $u_0$ to $u$ gives
\begin{equation}
C_1(u_0-u)+q(u_0)-q(u)=(I-C_1S)\,t .
\end{equation}
For $u\neq u_0$, define the chord capacitance $\bar C=[q(u_0)-q(u)]/(u_0-u)$. The spread is then
\begin{equation}
\Delta E=\frac{e\,|I-C_1S|\,t}{C_1+\bar C}.
\end{equation}
The one-node model is the case $q(u)=C_su$, for which $\bar C=C_s$.

A Child-law sheath supplies a concrete nonlinear case. It contains no electrons and is taken to follow $u$ quasi-statically. At distance $x$ from the sheath edge the potential has dropped by $u(x/s)^{4/3}$, where $s$ is the sheath thickness. For ion mass $M$ and current density $J$, Poisson's equation requires
\begin{equation}
s^2=\frac{4\varepsilon_0u}{9J}\sqrt{\frac{2eu}{M}} .
\end{equation}
The field at the surface is $4u/(3s)$. At fixed $J$, $s\propto u^{3/4}$, so over an area $A$
\begin{equation}
q(u)=\frac{4\varepsilon_0Au}{3s}\propto u^{1/4},\qquad
q'(u)=\frac{\varepsilon_0A}{3s}.
\end{equation}
I set the constant $C_s$ of the small model equal to $q'(u_0)$, so that both models start with the same drift rate.

\subsubsection*{Numbers for a model plate}

Take an assumed plate of thickness $d=6$ mm, relative permittivity $\varepsilon_r=4$ and area $A=200$ cm$^2$, lying flat on the electrode without a gap. Assume also an ion current density of 0.1 mA/cm$^2$, carried entirely by CF$_3^+$ (mass 69 amu), and an initial sheath drop of 100 V. With uniform fields,
\begin{equation}
C_1=\frac{\varepsilon_r\varepsilon_0A}{d},\qquad
\frac{I}{C_1}=\frac{Jd}{\varepsilon_r\varepsilon_0}.
\end{equation}
The area cancels from the matched slope, which is proportional to the plate thickness.

The values are $C_1=118$ pF, $I=20$ mA and $C_s=23.0$ pF. The matched slope is
\begin{equation}
S_0=\frac{I}{C_1}=169\ \mathrm{V/\mu s}.
\end{equation}
With a flat electrode, $S=0$, the surface would start to rise at 142 V/$\mu$s.

For a ramp lasting 5 $\mu$s, the two sheath models give these spreads:

\begin{center}
\begin{tabular}{lccc}
\hline
Ramp & $S$ (V/$\mu$s) & $\Delta E$, constant $C_s$ (eV) & $\Delta E$, Child sheath (eV)\\
\hline
too slow & 160 & 39.4 & 38.2\\
matched & 169 & 0 & 0\\
too fast & 180 & 44.3 & 45.3\\
\hline
\end{tabular}
\end{center}

The matched row agrees exactly. In the other rows the difference comes from $\bar C$. Since $q'(u)$ decreases with $u$, a falling drop makes $\bar C>C_s$ and narrows the spread, while a rising drop makes $\bar C<C_s$ and widens it.

\subsubsection*{Choosing the slope and its tolerance}

In the constant-$C_s$ model, a permitted spread $W$ over a ramp time $t$ sets the slope tolerance
\begin{equation}
|S-S_0|\le\frac{W}{et}\left(1+\frac{C_s}{C_1}\right).
\end{equation}
For $W=5$ eV and the same ramp time, the slope must lie within 1.19 V/$\mu$s of $S_0$, which is 0.71 percent of it.

The electrode supply also needs enough range. At the matched slope the surface stays still while the electrode falls by $S_0t=847$ V. That whole change appears across the quartz, where the displacement current $C_1S_0$ equals the ion current $I$.